# Assigning shell numbers to donor-acceptor lines in cubic SiC: a program that tests the result

```python
# Result under test: sharp donor-acceptor lines in zincblende SiC,
#   photon energy = E_inf + C/R,  C = e^2/(4 pi eps0 eps),
# can be assigned to lattice shells by linear least squares for every trial
# first shell; the best trial returns E_inf and the static permittivity eps.
# R: pair distance (nm); a: cubic lattice constant (nm); energies in meV.
# Opposite sublattices: R^2 = a^2 (8m-5)/16; same sublattice: R^2 = a^2 m/2.
# Lines are synthetic. Material inputs are rough values for cubic SiC, except
# the acceptor radius a_A, which is illustrative: it implies 148 meV binding,
# while E_inf and the donor binding used here require roughly 260 meV.
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm

rng = np.random.default_rng(7)
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12   # meV nm
a = 0.436
eps_true = 9.7
E_true = 2080.0
sigma = 0.01
first_shell = 20
n_lines = 100
C_true = COULOMB / eps_true
true_start = first_shell - 1
starts = range(60)

# --- Shells by enumeration of lattice sites, coordinates in units of a/4
c = np.arange(-42, 43)
x, y, z = np.meshgrid(c, c, c, indexing="ij")
square = x**2 + y**2 + z**2
inside = (square > 0) & (square <= 42**2)
even = (x % 2 == 0) & (y % 2 == 0) & (z % 2 == 0) & ((x + y + z) % 4 == 0)
odd = (x % 2 == 1) & (y % 2 == 1) & (z % 2 == 1) & ((x + y + z) % 4 == 3)
same = np.unique(square[inside & even])
opposite = np.unique(square[inside & odd])


def is_gap(m):
    while m % 4 == 0:
        m //= 4
    return m % 16 == 14


assert np.array_equal(opposite, 8 * np.arange(1, len(opposite) + 1) - 5)
assert np.array_equal(same, [8 * m for m in range(1, 221) if not is_gap(m)])
gaps = [m for m in range(1, 100) if 8 * m not in set(same.tolist())]


def radius(n):
    return a / 4 * np.sqrt(n)


def design(n, extra=None):
    r = radius(n)
    columns = [np.ones(len(r)), 1 / r]
    if extra is not None:
        columns.append(extra(r))
    return np.column_stack(columns)


def fit(lines, n, extra=None):
    X = design(n, extra)
    coef = np.linalg.lstsq(X, lines, rcond=None)[0]
    return coef, np.sum((lines - X @ coef) ** 2)


def scan(lines, shells, extra=None):
    rss = [fit(lines, shells[s:s + len(lines)], extra)[1] for s in starts]
    best = int(np.argmin(rss))
    coef = fit(lines, shells[best:best + len(lines)], extra)[0]
    return best, coef, np.sqrt(rss[best] / len(lines))


# --- Synthetic spectrum; the algorithm sees only the sorted energies
n_true = opposite[true_start:true_start + n_lines]
r_true = radius(n_true)
signal = E_true + C_true / r_true
noise = sigma * rng.standard_normal(n_lines)
lines = np.sort(signal + noise)[::-1]
assert np.array_equal(lines, signal + noise)
min_spacing = np.min(-np.diff(signal))

best, coef, rms = scan(lines, opposite)
best_same, coef_same, rms_same = scan(lines, same)
assert best == true_start and rms < rms_same
X = design(n_true)
inverse = np.linalg.inv(X.T @ X)
sigma_fit = rms * np.sqrt(n_lines / (n_lines - 2))
E_fit, eps_fit = coef[0], COULOMB / coef[1]
E_err = sigma_fit * np.sqrt(inverse[0, 0])
eps_err = eps_fit * sigma_fit * np.sqrt(inverse[1, 1]) / coef[1]
assert abs(E_fit - E_true) < 5 * E_err
assert abs(eps_fit - eps_true) < 5 * eps_err

# Standard errors against repeated synthetic spectra (sampling error ~1%)
trials = signal[:, None] + sigma * rng.standard_normal((n_lines, 4000))
repeated = np.linalg.lstsq(X, trials, rcond=None)[0]
E_pred = sigma * np.sqrt(inverse[0, 0])
eps_pred = eps_true * sigma * np.sqrt(inverse[1, 1]) / C_true
assert abs(np.std(repeated[0]) / E_pred - 1) < 0.07
assert abs(np.std(COULOMB / repeated[1]) / eps_pred - 1) < 0.07

# --- Visible part of a one-shell displacement
Q = np.linalg.qr(X)[0]


def visible(v):
    return v - Q @ (Q.T @ v)


g = visible(-C_true * a**2 / (4 * r_true**3))
D_exact = [np.sqrt(fit(signal, opposite[true_start + d:
           true_start + d + n_lines])[1]) for d in (-1, 1)]
assert abs(np.mean(D_exact) / np.linalg.norm(g) - 1) < 0.05

# --- Misassignment probability for a short, noisier series
short, sigma_short, n_trials = 30, 0.10, 10000
clean = signal[:short] - E_true
D_short = [np.sqrt(fit(clean, opposite[true_start + d:
           true_start + d + short])[1]) for d in (-1, 1)]
p_formula = sum(norm.cdf(-D / (2 * sigma_short)) for D in D_short)
samples = clean[:, None] + sigma_short * rng.standard_normal((short, n_trials))
rss_all = []
for s in starts:
    q = np.linalg.qr(design(opposite[s:s + short]))[0]
    rss_all.append(np.sum((samples - q @ (q.T @ samples)) ** 2, axis=0))
p_sampled = np.mean(np.argmin(rss_all, axis=0) != true_start)
assert abs(p_formula - p_sampled) < 0.015

# --- One unobserved line inside the series
lost_shell = 70
lost_index = lost_shell - first_shell
with_gap = np.delete(lines, lost_index)
gap_plain, gap_coef, gap_rms = scan(with_gap, opposite)
candidates = []
for s in starts:
    block = opposite[s:s + n_lines]
    for k in range(1, n_lines - 1):
        candidates.append((fit(with_gap, np.delete(block, k))[1], s, k))
gap_rss, gap_start, gap_index = min(candidates)
assert gap_rms > 2 * sigma
assert (gap_start, gap_index) == (true_start, lost_index)

# --- First-order estimate of the R^-6 term that shifts the offset
shape6 = (r_true[0] / r_true) ** 6
A_half = 0.5 * (g @ g) / abs(visible(shape6) @ g)
assert scan(signal - 0.7 * A_half * shape6, opposite)[0] == true_start
shifted = scan(signal - 1.3 * A_half * shape6, opposite)[0]
assert abs(shifted - true_start) == 1

# --- First-order interaction of neutral hydrogenic donor and acceptor
a_D, a_A = 1.4, 0.5


@lru_cache(maxsize=None)
def overlap_energy(R):
    def G(t):   # antiderivative of t times the neutral donor potential
        return -np.exp(-2 * t / a_D) * (0.75 * a_D + 0.5 * t)

    def shell_average(s):
        weight = 2 * s * np.exp(-2 * s / a_A) / (a_A**3 * R)
        return weight * (G(R + s) - G(abs(R - s)))
    mean = quad(shell_average, 0, R, limit=200)[0]
    mean += quad(shell_average, R, R + 20 * a_A, limit=200)[0]
    return C_true * (mean - (1 / R + 1 / a_D) * np.exp(-2 * R / a_D))


def overlap(r):
    return np.array([overlap_energy(float(v)) for v in r])


def fourier_integrand(q, R):
    FD = (1 + (q * a_D / 2) ** 2) ** -2
    FA = (1 + (q * a_A / 2) ** 2) ** -2
    return np.sinc(q * R / np.pi) * (FD * FA - FD - FA)


for R in (r_true[0], r_true[-1]):
    integral = quad(fourier_integrand, 0, 400, args=(R,), limit=2000)[0]
    check = -C_true * (1 / R + 2 / np.pi * integral)
    assert abs(check - overlap_energy(float(R))) < 1e-3
J = overlap(r_true)
real_like = lines + J
plain = scan(real_like, opposite)
power6 = scan(real_like, opposite, lambda r: r**-6.0)
shaped = scan(real_like, opposite, overlap)
assert shaped[0] == true_start

# --- Other neglected effects
B_D, B_A = C_true / (2 * a_D), C_true / (2 * a_A)
london = 1.5 * B_D * B_A / (B_D + B_A) * (4.5 * a_D**3) * (4.5 * a_A**3)
london_far = london / r_true[-1] ** 6
density = 1e14                       # charged impurities per cm^3
N = density * 1e-21                  # per nm^3
nearest = quad(lambda r: np.exp(-4 * np.pi * N * r**3 / 3),
               0, 10 * N ** (-1 / 3))[0]
field_shift = C_true / nearest**2 * r_true[-1]
density_limit = density * (min_spacing / field_shift) ** 1.5
kT = const.k * 300 / const.e * 1000


def report(label, result):
    s, p, misfit = result
    print(f"{label}: first shell {s + 1}, rms {misfit:.4f} meV, "
          f"E_inf {p[0]:.3f} meV, eps {COULOMB / p[1]:.4f}")


print(f"e^2/(4 pi eps0) = {COULOMB:.3f} meV nm; C = {C_true:.3f} meV nm")
print(f"Inputs: a = {a} nm, eps = {eps_true}, E_inf = {E_true:.1f} meV")
print(f"Lines: {n_lines}, shells {first_shell} to "
      f"{first_shell + n_lines - 1}, centre error {sigma} meV")
print(f"Pair distances: {r_true[0]:.4f} to {r_true[-1]:.4f} nm")
print(f"First and last line: {lines[0]:.3f}, {lines[-1]:.3f} meV")
print(f"Smallest line spacing: {min_spacing:.4f} meV")
print("Same-sublattice gaps below m = 100:", gaps)
for d in (-2, -1, 0, 1, 2):
    s = true_start + d
    p, rss = fit(lines, opposite[s:s + n_lines])
    report("Trial", (s, p, np.sqrt(rss / n_lines)))
print(f"Best same-sublattice trial: first m {same[best_same] // 8}, "
      f"rms {rms_same:.4f} meV, eps {COULOMB / coef_same[1]:.4f}")
print(f"Selected first shell: {best + 1}")
print(f"E_inf = {E_fit:.4f} +/- {E_err:.4f} meV = {E_fit / 1000:.6f} eV")
print(f"eps = {eps_fit:.5f} +/- {eps_err:.5f}")
print(f"One-shell misfit norm, start -1 and +1: "
      f"{D_exact[0]:.4f}, {D_exact[1]:.4f} meV")
print(f"Same norm from the derivative: {np.linalg.norm(g):.4f} meV")
print(f"Short series: {short} lines, error {sigma_short:.2f} meV")
print(f"Short-series misfit norms: {D_short[0]:.4f}, {D_short[1]:.4f} meV")
print(f"Wrong assignment: formula {p_formula:.4f}, sampled {p_sampled:.4f}")
print(f"Lost shell {lost_shell}, plain scan: first shell {gap_plain + 1}, "
      f"rms {gap_rms:.4f} meV, eps {COULOMB / gap_coef[1]:.4f}")
print(f"Gap search: first shell {gap_start + 1}, lost shell "
      f"{gap_start + 1 + gap_index}, "
      f"rms {np.sqrt(gap_rss / len(with_gap)):.4f} meV")
print(f"R^-6 term at nearest pair to shift offset (first-order estimate): {A_half:.4f} meV")
print(f"Orbit radii: donor {a_D} nm, acceptor {a_A} nm")
print(f"Overlap energy, nearest and farthest pair: "
      f"{J[0]:.4f}, {J[-1]:.4f} meV")
report("With overlap, Coulomb fit", plain)
report("With overlap, R^-6 column", power6)
report("With overlap, right-shape column", shaped)
print(f"Right-shape column amplitude (true 1): {shaped[1][2]:.4f}")
print(f"London attraction at farthest pair: {london_far:.4f} meV")
print(f"Charged impurities {density:.1e} cm^-3: mean nearest distance "
      f"{nearest:.1f} nm, shift scale {field_shift:.4f} meV")
print(f"Shift scale equals smallest spacing at {density_limit:.2e} cm^-3")
print(f"Hydrogenic donor binding {B_D:.1f} meV; kT at 300 K {kT:.1f} meV")
print("verified")
```

Running it gives:

```
e^2/(4 pi eps0) = 1439.965 meV nm; C = 148.450 meV nm
Inputs: a = 0.436 nm, eps = 9.7, E_inf = 2080.0 meV
Lines: 100, shells 20 to 119, centre error 0.01 meV
Pair distances: 1.3570 to 3.3543 nm
First and last line: 2189.393, 2124.236 meV
Smallest line spacing: 0.1881 meV
Same-sublattice gaps below m = 100: [14, 30, 46, 56, 62, 78, 94]
Trial: first shell 18, rms 0.2942 meV, E_inf 2083.068 meV, eps 10.4201
Trial: first shell 19, rms 0.1423 meV, E_inf 2081.522 meV, eps 10.0469
Trial: first shell 20, rms 0.0087 meV, E_inf 2080.002 meV, eps 9.7006
Trial: first shell 21, rms 0.1358 meV, E_inf 2078.506 meV, eps 9.3780
Trial: first shell 22, rms 0.2628 meV, E_inf 2077.030 meV, eps 9.0767
Best same-sublattice trial: first m 21, rms 0.2432 meV, eps 9.3993
Selected first shell: 20
E_inf = 2080.0021 +/- 0.0034 meV = 2.080002 eV
eps = 9.70059 +/- 0.00051
One-shell misfit norm, start -1 and +1: 1.4292, 1.3464 meV
Same norm from the derivative: 1.3864 meV
Short series: 30 lines, error 0.10 meV
Short-series misfit norms: 0.4105, 0.3818 meV
Wrong assignment: formula 0.0482, sampled 0.0475
Lost shell 70, plain scan: first shell 20, rms 0.1052 meV, eps 9.6425
Gap search: first shell 20, lost shell 70, rms 0.0087 meV
R^-6 term at nearest pair to shift offset (first-order estimate): 0.7726 meV
Orbit radii: donor 1.4 nm, acceptor 0.5 nm
Overlap energy, nearest and farthest pair: 1.9575, 0.2497 meV
With overlap, Coulomb fit: first shell 21, rms 0.0791 meV, E_inf 2077.118 meV, eps 9.0510
With overlap, R^-6 column: first shell 19, rms 0.0186 meV, E_inf 2078.900 meV, eps 9.4586
With overlap, right-shape column: first shell 20, rms 0.0086 meV, E_inf 2079.987 meV, eps 9.6966
Right-shape column amplitude (true 1): 0.9887
London attraction at farthest pair: 0.2858 meV
Charged impurities 1.0e+14 cm^-3: mean nearest distance 119.3 nm, shift scale 0.0350 meV
Shift scale equals smallest spacing at 1.25e+15 cm^-3
Hydrogenic donor binding 53.0 meV; kT at 300 K 25.9 meV
verified
```
